# Uniform Reactant Density Under a Showerhead in a Radial-Flow Gap: a program that tests the result

```python
"""Uniform showerhead injection into a thin radial-flow gap.

Result under test: with uniform injection speed s, gap height h and uniform
first-order loss frequency k, the radial velocity is u = s*r/(2*h), while the
reactant density is n = n_in/(1 + Da) at every radius, Da = k*h/s.
n_in is the reactant density of the feed at gap temperature and pressure.
Lengths are in cm and times in s unless a name or comment says otherwise.
Densities called 'relative' are divided by n_in.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import lil_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import hyp1f1

# Rough typical inputs: silane in argon, amorphous-silicon deposition
pressure_torr, temperature = 3.0, 600.0
flow_sccm, feed_fraction = 2000.0, 0.05
h, R, wafer_radius = 1.0, 17.0, 15.0
k = 10.0                     # silane loss frequency, 1/s
D = 130.0                    # silane diffusivity at gap conditions, cm2/s
viscosity = 3.9e-5           # Pa s
collision_diameter = 0.36e-9  # m
silicon_density = 5.0e22     # atoms per cm3 of film
molecules_gained = 1.0       # SiH4 -> Si(film) + 2 H2

pressure_pa = pressure_torr * const.torr
n_total = pressure_pa / (const.k * temperature) * 1e-6
molecules_per_s = flow_sccm * const.atm * 1e-6 / (const.k * 273.15) / 60
s = molecules_per_s / (np.pi * R**2) / n_total
tau = h / s
Da = k * tau
uniform = 1 / (1 + Da)
n_in = feed_fraction * n_total
n_silane = n_in * uniform


# --- Velocity by counting injected gas; density by following trajectories ---
def counted_velocity(r):
    injected = quad(lambda q: 2 * np.pi * q * s, 0, r)[0]
    return injected / (2 * np.pi * r * h)


def travel_time(r_start, r_end):
    return quad(lambda g: np.exp(g) / counted_velocity(np.exp(g)),
                np.log(r_start), np.log(r_end))[0]


def density_from_trajectories(r):
    arriving = quad(lambda q: 2 * np.pi * q * s * np.exp(-k * travel_time(q, r)),
                    0, r, epsabs=1e-9, epsrel=1e-8)[0]
    return arriving / (2 * np.pi * r * h * counted_velocity(r))


trajectory_density = [density_from_trajectories(r) for r in (2.0, 8.0, R)]
for r, value in zip((2.0, 8.0, R), trajectory_density):
    assert abs(counted_velocity(r) / (s * r / (2 * h)) - 1) < 1e-9
    assert abs(value / uniform - 1) < 1e-6
    older_fraction = 0.3**2   # flow at r that was injected inside 0.3*r
    assert abs(older_fraction - np.exp(-travel_time(0.3 * r, r) / tau)) < 1e-8

# --- Without diffusion, a disturbance decays as a power of radius ---
r_disturbed = 4.0
run = solve_ivp(lambda r, y: 2 / (s * r) * (s - (s + k * h) * y),
                (r_disturbed, R), [1.0], rtol=1e-10, atol=1e-12)
surviving = (run.y[0, -1] - uniform) / (1 - uniform)
power_law = (r_disturbed / R)**(2 * (1 + Da))
assert abs(surviving / power_law - 1) < 1e-5

# --- Contrast: the same total flow fed at the centre, no diffusion ---
volume_flow = s * np.pi * R**2
run = solve_ivp(lambda r, y: -k * 2 * np.pi * r * h / volume_flow * y,
                (0, R), [1.0], rtol=1e-10, atol=1e-12)
centre_feed_rim = run.y[0, -1]
assert abs(centre_feed_rim - np.exp(-Da)) < 1e-7


# --- Full r-z balance: creeping flow, diffusion, convective exit ---
def gap_solution(diffusivity, wall_speed=0.0, loss_drop=0.0, nr=40, nz=40):
    r_face, zeta = np.linspace(0, R, nr + 1), np.linspace(0, 1, nz + 1)
    dr, dz = R / nr, h / nz
    F = 3 * zeta**2 - 2 * zeta**3
    A, b = lil_matrix((nr * nz, nr * nz)), np.zeros(nr * nz)
    for i in range(nr):
        ring = (r_face[i + 1]**2 - r_face[i]**2) / 2
        r_mid = (r_face[i + 1] + r_face[i]) / 2
        loss = k * (1 - loss_drop * (r_mid / R)**2)
        for j in range(nz):
            p = i * nz + j
            A[p, p] += loss * ring * dz
            if j == 0:
                A[p, p] += ring * wall_speed / (
                    1 + wall_speed * dz / (2 * diffusivity))
            if j == nz - 1:
                b[p] += s * ring
            else:             # downward flux from the cell above
                up = p + 1
                half = s * F[j + 1] * ring / 2
                mix = diffusivity * ring / dz
                A[p, p] -= half - mix
                A[p, up] -= half + mix
                A[up, p] += half - mix
                A[up, up] += half + mix
            carried = s * r_face[i + 1]**2 / 2 * (F[j + 1] - F[j])
            if i == nr - 1:
                A[p, p] += carried
            else:             # outward flux to the next ring
                q = p + nz
                mix = diffusivity * r_face[i + 1] * dz / dr
                A[p, p] += carried / 2 + mix
                A[p, q] += carried / 2 - mix
                A[q, p] -= carried / 2 + mix
                A[q, q] -= carried / 2 - mix
    return spsolve(A.tocsc(), b).reshape(nr, nz)


field = gap_solution(D)
radial_spread = np.max(np.ptp(field, axis=0)) / field.mean()
assert radial_spread < 1e-8
gap_mean = field[0].mean()
top_to_bottom = (field[0, -1] - field[0, 0]) / gap_mean
wall_speed = 5.0
mixed = gap_solution(1e4 * D, wall_speed)
assert abs(mixed.mean() * (s + k * h + wall_speed) / s - 1) < 1e-3
loss_drop = 0.10
control = gap_solution(D, loss_drop=loss_drop).mean(axis=1)
control_rise = control[-1] / control[0] - 1
assert control_rise > 1e-3    # non-uniform loss must spoil uniformity


# --- Net change of molecule number: integrate both balances together ---
def two_balances(r, flows):
    x = flows[1] / flows[0]
    return [r * (1 + molecules_gained * Da * x), r * (feed_fraction - Da * x)]


r0 = 0.1
run = solve_ivp(two_balances, (r0, R), [r0**2 / 2, feed_fraction * r0**2 / 2],
                t_eval=[R / 2, R], rtol=1e-10, atol=1e-14)
x_molar = 2 * feed_fraction / (1 + Da + np.sqrt(
    (1 + Da)**2 + 4 * molecules_gained * Da * feed_fraction))
velocity_factor = 1 + molecules_gained * Da * x_molar
assert np.all(abs(run.y[1] / run.y[0] / x_molar - 1) < 1e-5)
assert abs(run.y[0, -1] / (R**2 / 2) / velocity_factor - 1) < 1e-5
molar_shift = x_molar / (feed_fraction * uniform) - 1


# --- Height-averaged radial diffusion toward a perfectly absorbing rim ---
def rim_deficit(r):
    scale = s / (4 * D * h)
    return (hyp1f1(1 + Da, 1, scale * r**2)
            / hyp1f1(1 + Da, 1, scale * R**2))


N = 3000
r_grid = np.linspace(0, R, N + 1)
step, spread = R / N, D * h / s
inner = r_grid[1:N]
main = np.full(N + 1, -2 * spread / step**2 - (1 + Da))
slope = (spread / inner - inner / 2) / (2 * step)
lower, upper = np.zeros(N), np.zeros(N)
lower[:N - 1] = spread / step**2 - slope
upper[1:] = spread / step**2 + slope
main[0] = -4 * spread / step**2 - (1 + Da)
upper[0] = 4 * spread / step**2
main[N] = 1.0
rhs = -np.ones(N + 1)
rhs[N] = 0.0
rim_profile = spsolve(diags([lower, main, upper], [-1, 0, 1]).tocsc(), rhs)
assert np.max(abs(rim_profile / uniform - (1 - rim_deficit(r_grid)))) < 1e-4
one_percent_radius = brentq(lambda r: rim_deficit(r) - 0.01, 1.0, R)

# --- Viscous pressure drop, from a discretized channel flow ---
M = 400
channel = diags([np.ones(M - 2), -2 * np.ones(M - 1), np.ones(M - 2)],
                [-1, 0, 1]).tocsc() * M**2
mean_flow = spsolve(channel, -np.ones(M - 1)).sum() / M
h_m, s_m, R_m = h / 100, s / 100, R / 100
numeric_drop = quad(lambda r: viscosity * s_m * r / (2 * h_m)
                    / (mean_flow * h_m**2), 0, R_m)[0]
pressure_drop = 3 * viscosity * s_m * R_m**2 / h_m**3
assert abs(numeric_drop / pressure_drop - 1) < 1e-4


# --- Radial variation of loss frequency or total density, no diffusion ---
def rim_change(loss_shape, density_shape):
    """n(R)/n(0) - 1; each shape is a function of (r/R)**2, equal to 1 at 0."""
    def slope_x(r, x):
        q = (r / R)**2
        return 2 / r * (1 - x - Da * loss_shape(q) * density_shape(q) * x)
    out = solve_ivp(slope_x, (1e-3 * R, R), [uniform], rtol=1e-9, atol=1e-12)
    return out.y[0, -1] * density_shape(1.0) / uniform - 1


def flat(q):
    return 1.0


loss_effect = rim_change(lambda q: 1 - loss_drop * q, flat)
loss_first_order = loss_drop * Da / (2 + Da)
assert abs(loss_effect / loss_first_order - 1) < 0.03  # second order in drop
temperature_drop = 0.05
temperature_effect = rim_change(flat, lambda q: 1 / (1 - temperature_drop * q))
relative_drop = pressure_drop / pressure_pa
pressure_effect = rim_change(flat, lambda q: 1 - relative_drop * q)

molar_mass = (1 - feed_fraction) * 39.95 + feed_fraction * 32.12
mass_density = n_total * 1e6 * molar_mass * const.atomic_mass
reynolds = mass_density * s_m * h_m / viscosity
free_path_um = 1e6 / (np.sqrt(2) * np.pi * collision_diameter**2
                      * n_total * 1e6)
growth_nm_min = k * n_silane * h / 2 / silicon_density * 1e7 * 60

print(f"input pressure: {pressure_torr:.1f} Torr")
print(f"input gas temperature: {temperature:.0f} K")
print(f"input total flow (273.15 K, 1 atm): {flow_sccm:.0f} sccm")
print(f"input silane fraction of feed: {100*feed_fraction:.1f} %")
print(f"input gap height: {h:.1f} cm")
print(f"input showerhead radius: {R:.1f} cm")
print(f"input wafer radius: {wafer_radius:.1f} cm")
print(f"input silane loss frequency: {k:.1f} 1/s")
print(f"input silane diffusivity: {D:.0f} cm2/s")
print(f"input viscosity: {viscosity:.1e} Pa s")
print(f"input collision diameter: {collision_diameter*1e9:.2f} nm")
print(f"input film silicon density: {silicon_density:.1e} cm^-3")
print(f"total gas density: {n_total:.3e} cm^-3")
print(f"total molecular flow: {molecules_per_s:.3e} 1/s")
print(f"injection speed s: {s:.2f} cm/s")
print(f"residence time tau: {1e3*tau:.1f} ms")
print(f"Damkoehler number Da: {Da:.3f} (no unit)")
for r in (5.0, 10.0, wafer_radius, R):
    print(f"radial velocity at r = {r:.0f} cm: {counted_velocity(r):.1f} cm/s")
print(f"feed silane density n_in: {n_in:.3e} cm^-3")
print(f"uniform relative density 1/(1+Da): {uniform:.4f} (no unit)")
for r, value in zip((2.0, 8.0, R), trajectory_density):
    print(f"relative density by trajectories, r = {r:.0f} cm: {value:.4f}")
print(f"silane density in gap: {n_silane:.3e} cm^-3")
print(f"silane depletion: {100*(1-uniform):.1f} %")
print(f"film growth, upper limit, two plates: {growth_nm_min:.0f} nm/min")
print(f"centre feed, relative density at rim, no diffusion: {centre_feed_rim:.4f}")
print(f"disturbance at 4 cm, left at rim, no diffusion: {100*surviving:.2f} %")
print(f"r-z solution, largest radial spread: {radial_spread:.1e} (no unit)")
print(f"r-z solution, gap-mean relative density: {gap_mean:.4f}")
print(f"r-z solution, top-minus-bottom / mean: {100*top_to_bottom:.1f} %")
print(f"transverse Peclet number s*h/D: {s*h/D:.3f} (no unit)")
print(f"molar change, silane density shift: {100*molar_shift:.2f} %")
print(f"molar change, velocity rise: {100*(velocity_factor-1):.2f} %")
print(f"absorbing rim, height-averaged model, deficit at wafer edge: "
      f"{100*rim_deficit(wafer_radius):.1f} %")
print(f"absorbing rim, radius of 1 % deficit: {one_percent_radius:.1f} cm")
print(f"pressure drop centre to rim: {pressure_drop/const.torr:.4f} Torr")
print(f"pressure drop / pressure: {100*relative_drop:.2f} %")
print(f"density change at rim from pressure drop: {100*pressure_effect:.2f} %")
print(f"assumed loss-frequency drop at rim: {100*loss_drop:.0f} %")
print(f"density rise at rim, no diffusion: {100*loss_effect:.2f} %")
print(f"same, first-order formula: {100*loss_first_order:.2f} %")
print(f"same, r-z solution with diffusion: {100*control_rise:.2f} %")
print(f"assumed gas-temperature drop at rim: {100*temperature_drop:.0f} %")
print(f"density rise at rim from cooling, no diffusion: {100*temperature_effect:.2f} %")
print(f"Reynolds number of injection: {reynolds:.3f} (no unit)")
print(f"mean free path: {free_path_um:.0f} um")
print("all tests passed")
```

Running it gives:

```
input pressure: 3.0 Torr
input gas temperature: 600 K
input total flow (273.15 K, 1 atm): 2000 sccm
input silane fraction of feed: 5.0 %
input gap height: 1.0 cm
input showerhead radius: 17.0 cm
input wafer radius: 15.0 cm
input silane loss frequency: 10.0 1/s
input silane diffusivity: 130 cm2/s
input viscosity: 3.9e-05 Pa s
input collision diameter: 0.36 nm
input film silicon density: 5.0e+22 cm^-3
total gas density: 4.828e+16 cm^-3
total molecular flow: 8.956e+20 1/s
injection speed s: 20.43 cm/s
residence time tau: 48.9 ms
Damkoehler number Da: 0.489 (no unit)
radial velocity at r = 5 cm: 51.1 cm/s
radial velocity at r = 10 cm: 102.2 cm/s
radial velocity at r = 15 cm: 153.2 cm/s
radial velocity at r = 17 cm: 173.7 cm/s
feed silane density n_in: 2.414e+15 cm^-3
uniform relative density 1/(1+Da): 0.6714 (no unit)
relative density by trajectories, r = 2 cm: 0.6714
relative density by trajectories, r = 8 cm: 0.6714
relative density by trajectories, r = 17 cm: 0.6714
silane density in gap: 1.621e+15 cm^-3
silane depletion: 32.9 %
film growth, upper limit, two plates: 97 nm/min
centre feed, relative density at rim, no diffusion: 0.6130
disturbance at 4 cm, left at rim, no diffusion: 1.34 %
r-z solution, largest radial spread: 2.0e-13 (no unit)
r-z solution, gap-mean relative density: 0.6719
r-z solution, top-minus-bottom / mean: 3.6 %
transverse Peclet number s*h/D: 0.157 (no unit)
molar change, silane density shift: -1.08 %
molar change, velocity rise: 1.63 %
absorbing rim, height-averaged model, deficit at wafer edge: 7.2 %
absorbing rim, radius of 1 % deficit: 13.3 cm
pressure drop centre to rim: 0.0052 Torr
pressure drop / pressure: 0.17 %
density change at rim from pressure drop: -0.14 %
assumed loss-frequency drop at rim: 10 %
density rise at rim, no diffusion: 1.99 %
same, first-order formula: 1.97 %
same, r-z solution with diffusion: 1.82 %
assumed gas-temperature drop at rim: 5 %
density rise at rim from cooling, no diffusion: 4.20 %
Reynolds number of injection: 0.166 (no unit)
mean free path: 36 um
all tests passed
```
